# Mean Time to a Stable Trap State through a Metastable One: test program

```python
# Result under test: a trap with states N (neutral), M (metastable), S (stable)
# and rates a (N to M), b (M to N), c (M to S) first reaches S, starting in N,
# after the mean time (a+b+c)/(a*c); for 100, 900, 10 per second it is 1.01 s.
# d: optional direct rate N to S.  lam: reorganization energy (eV).
# delta: free energy of M above N plus its carrier reservoir (eV).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, ive


def mean_time(a, b, c, d=0.0):
    return (a + b + c) / (a * c + d * (b + c))


def transient_matrix(a, b, c, d=0.0):
    return np.array([[-(a + d), b], [a, -(b + c)]])


def survival_numeric(t, matrix, start=0):
    return expm(matrix * t)[:, start].sum()


def moment_numeric(matrix, order=1, start=0):
    # E[t^order] = order * integral of t^(order-1) * survival
    rates = np.sort(-np.linalg.eigvals(matrix).real)
    edges = [0.0, 10 / rates[1], 10 / rates[1] + 45 / rates[0]]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        total += quad(lambda t: order * t**(order - 1)
                      * survival_numeric(t, matrix, start),
                      low, high, epsabs=1e-11, epsrel=1e-9, limit=200)[0]
    return total


def decay_rates(a, b, c):
    total = a + b + c
    fast = 0.5 * (total + np.sqrt(total**2 - 4 * a * c))
    return a * c / fast, fast


def survival_formula(t, a, b, c):
    slow, fast = decay_rates(a, b, c)
    return (fast * np.exp(-slow * t) - slow * np.exp(-fast * t)) / (fast - slow)


a, b, c = 100.0, 900.0, 10.0
T_N = mean_time(a, b, c)
T_M = (a + b) / (a * c)

# Mean, variance and survival law against the master equation
for rates in [(a, b, c), (3.0, 2.0, 5.0)]:
    matrix = transient_matrix(*rates)
    slow, fast = decay_rates(*rates)
    first = moment_numeric(matrix)
    second = moment_numeric(matrix, order=2)
    assert abs(first / mean_time(*rates) - 1) < 1e-7
    from_M = (rates[0] + rates[1]) / (rates[0] * rates[2])
    assert abs(moment_numeric(matrix, start=1) / from_M - 1) < 1e-7
    assert abs((second - first**2) / (1 / slow**2 + 1 / fast**2) - 1) < 1e-6
    for t in (0.001, 0.1, 0.7, 2.0):
        assert abs(survival_formula(t, *rates)
                   - survival_numeric(t, matrix)) < 1e-9
assert abs(T_N - 1.01) < 1e-12

slow, fast = decay_rates(a, b, c)
spread = np.sqrt(1 / slow**2 + 1 / fast**2)
median = brentq(lambda t: survival_formula(t, a, b, c) - 0.5, 0, 10)

# Trajectories with competing exponential clocks
rng = np.random.default_rng(12345)
walkers = 20000
time_N = np.zeros(walkers)
time_M = np.zeros(walkers)
captures = np.zeros(walkers)
alive = np.arange(walkers)
while alive.size:
    time_N[alive] += rng.exponential(1 / a, alive.size)
    captures[alive] += 1
    clock_return = rng.exponential(1 / b, alive.size)
    clock_relax = rng.exponential(1 / c, alive.size)
    time_M[alive] += np.minimum(clock_return, clock_relax)
    alive = alive[clock_return < clock_relax]
mean_captures = (b + c) / c
stay_N = mean_captures / a
stay_M = mean_captures / (b + c)
sim_time = time_N + time_M
sim_error = sim_time.std() / np.sqrt(walkers)
for sample, expected in [(sim_time, T_N), (captures, mean_captures),
                         (time_N, stay_N), (time_M, stay_M)]:
    assert abs(sample.mean() - expected) < 5 * sample.std() / np.sqrt(walkers)

# Energies that reproduce the given rates, for illustrative parameters and
# under the assumption that capture and return share one prefactor
temperature, lam, phonon = 400.0, 2.0, 0.050
depth_nm, field, field_error = 1.0, 5.0, 0.02
attempt = 1e13
k_eV = const.k / const.e
kT = k_eV * temperature
delta = kT * np.log(b / a)


def capture_barrier(shift):
    return (lam + shift)**2 / (4 * lam)


barrier_up = capture_barrier(delta)
barrier_down = barrier_up - delta
prefactor = a * np.exp(barrier_up / kT)
barrier_relax = kT * np.log(attempt / c)
crossing = brentq(lambda q: lam * q**2 - lam * (q - 1)**2 - delta, -5, 5)
assert abs(lam * crossing**2 - barrier_up) < 1e-10
assert abs(lam * (crossing - 1)**2 - barrier_down) < 1e-10


def multiphonon_rates(temp, shift):
    # Classical barriers with fixed energies and fixed prefactor
    up = capture_barrier(shift)
    thermal = k_eV * temp
    return (prefactor * np.exp(-up / thermal),
            prefactor * np.exp(-(up - shift) / thermal))


# Field error, oxide potential drop only: shift = charge * field change * depth.
# The channel Fermi level is held fixed against the interface band edge. In a
# real channel it moves too and adds to the shift, so the mean time is more
# sensitive to the field than the two values below show.
field_step = field * field_error
level_shift = field_step * 1e8 * depth_nm * 1e-9
T_field_up = mean_time(*multiphonon_rates(temperature, delta + level_shift), c)
T_field_down = mean_time(*multiphonon_rates(temperature, delta - level_shift), c)

# Temperature error of 1 K
warm = temperature + 1
c_warm = attempt * np.exp(-barrier_relax / (k_eV * warm))
T_warm = mean_time(*multiphonon_rates(warm, delta), c_warm)


# Nuclear tunnelling in capture: thermal Franck-Condon sums, p quanta uphill.
# Dividing a line's weight by the quantum assumes lines broad enough to merge.
# delta lies between the lines p = 1 and p = 2, so the mean of their factors
# applies to it only under that assumption; sharp lines give a smaller factor.
def franck_condon_sums(p, quantum):
    S = lam / quantum
    n = np.arange(0, 121)
    log_fc = -S + p * np.log(S) + gammaln(n + 1) - gammaln(n + p + 1)
    overlap = np.exp(log_fc) * eval_genlaguerre(n, p, S)**2
    boltz = np.exp(-quantum / kT)
    uphill = np.sum((1 - boltz) * boltz**(n + p) * overlap)
    weights = (1 - boltz) * boltz**n
    downhill = np.sum(weights * overlap)
    return uphill, downhill


def bessel_sum(p, quantum):
    S = lam / quantum
    occ = 1 / np.expm1(quantum / kT)
    z = 2 * S * np.sqrt(occ * (occ + 1))
    return (np.exp(z - S * (2 * occ + 1)) * ive(p, z)
            * (occ / (occ + 1))**(p / 2))


def classical_density(shift):
    return np.exp(-capture_barrier(shift) / kT) / np.sqrt(4 * np.pi * lam * kT)


tunnel_factor = []
for p in (1, 2):
    uphill, downhill = franck_condon_sums(p, phonon)
    assert abs(uphill / bessel_sum(p, phonon) - 1) < 1e-6
    # Detailed balance, with the classical barriers supplying the ratio
    classical_ratio = np.exp((capture_barrier(-p * phonon)
                              - capture_barrier(p * phonon)) / kT)
    assert abs(uphill / downhill / classical_ratio - 1) < 1e-9
    tunnel_factor.append(uphill / phonon / classical_density(p * phonon))
# Small phonon quantum: the classical rate must be recovered
assert abs(bessel_sum(10, 0.005) / 0.005 / classical_density(0.05) - 1) < 0.02
boost = np.mean(tunnel_factor)
T_capture_tunnel = mean_time(boost * a, boost * b, c)

# Tunnelling through a parabolic relaxation barrier
half_u = phonon / kT / 2
relax_factor = half_u / np.sin(half_u)
thermal_average = quad(
    lambda E: np.exp(-E / kT) / kT / (1 + np.exp(-2 * np.pi * E / phonon)),
    -barrier_relax, 1.5, points=[-0.1, 0.0, 0.1, 0.3], limit=300)[0]
assert abs(thermal_average / relax_factor - 1) < 1e-6
T_relax_tunnel = mean_time(a, b, c * relax_factor)

# Weak direct path N to S, and weak escape S to M
direct = 0.01
T_direct = mean_time(a, b, c, direct)
assert abs(moment_numeric(transient_matrix(a, b, c, direct)) / T_direct - 1) < 1e-7
escape = 0.01
final_S = 1 / (1 + (escape / c) * (1 + b / a))
full = np.array([[-a, b, 0], [a, -(b + c), escape], [0, c, -escape]])
assert abs(expm(full * 100.0)[2, 0] - final_S) < 1e-8

print(f"capture rate a = {a:.0f} /s")
print(f"return rate b = {b:.0f} /s")
print(f"relaxation rate c = {c:.0f} /s")
print(f"mean first-passage time from N = {T_N:.4f} s")
print(f"mean first-passage time from M = {T_M:.4f} s")
print(f"same from N, master-equation quadrature = "
      f"{moment_numeric(transient_matrix(a, b, c)):.6f} s")
print(f"number of simulated trajectories = {walkers}")
print(f"simulated mean = {sim_time.mean():.4f} s")
print(f"standard error of simulated mean = {sim_error:.4f} s")
print(f"mean number of captures = {mean_captures:.1f}")
print(f"simulated number of captures = {captures.mean():.1f}")
print(f"probability of return from M = {b / (b + c):.5f}")
print(f"probability of relaxation from M = {c / (b + c):.5f}")
print(f"mean length of one stay in M = {1e3 / (b + c):.4f} ms")
print(f"mean total time in N = {stay_N:.4f} s")
print(f"mean total time in M = {stay_M:.4f} s")
print(f"sum 1/a + 1/c that ignores returns = {1 / a + 1 / c:.4f} s")
print(f"slow decay rate r1 = {slow:.6f} /s")
print(f"fast decay rate r2 = {fast:.4f} /s")
print(f"standard deviation of passage time = {spread:.4f} s")
print(f"median passage time = {median:.4f} s")
print(f"probability of no passage by the mean time = "
      f"{survival_formula(T_N, a, b, c):.4f}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"reorganization energy = {lam:.2f} eV")
print(f"level offset delta = {delta:.4f} eV")
print(f"capture barrier = {barrier_up:.4f} eV")
print(f"return barrier = {barrier_down:.4f} eV")
print(f"capture prefactor = {prefactor:.3e} /s")
print(f"relaxation attempt rate = {attempt:.1e} /s")
print(f"relaxation barrier = {barrier_relax:.4f} eV")
print(f"trap depth = {depth_nm:.1f} nm")
print(f"oxide field = {field:.1f} MV/cm")
print(f"field error = {field_step:.2f} MV/cm")
print(f"level shift from field error, oxide drop only = {level_shift:.4f} eV")
print(f"mean time, delta raised by the shift = {T_field_up:.4f} s")
print(f"mean time, delta lowered by the shift = {T_field_down:.4f} s")
print(f"mean time at {warm:.0f} K = {T_warm:.4f} s")
print(f"phonon quantum = {phonon:.3f} eV")
print(f"capture tunnelling factor, 1 quantum uphill = {tunnel_factor[0]:.3f}")
print(f"capture tunnelling factor, 2 quanta uphill = {tunnel_factor[1]:.3f}")
print(f"mean of the two factors = {boost:.3f}")
print(f"mean time with a and b times that mean = {T_capture_tunnel:.4f} s")
print(f"relaxation tunnelling factor = {relax_factor:.4f}")
print(f"mean time with c times that factor = {T_relax_tunnel:.4f} s")
print(f"illustrative direct rate N to S = {direct:.3f} /s")
print(f"mean time with direct path = {T_direct:.4f} s")
print(f"illustrative escape rate S to M = {escape:.3f} /s")
print(f"final occupation of S with escape = {final_S:.4f}")
print("every check passed")
```

Printed output:

```
capture rate a = 100 /s
return rate b = 900 /s
relaxation rate c = 10 /s
mean first-passage time from N = 1.0100 s
mean first-passage time from M = 1.0000 s
same from N, master-equation quadrature = 1.010000 s
number of simulated trajectories = 20000
simulated mean = 1.0095 s
standard error of simulated mean = 0.0072 s
mean number of captures = 91.0
simulated number of captures = 91.0
probability of return from M = 0.98901
probability of relaxation from M = 0.01099
mean length of one stay in M = 1.0989 ms
mean total time in N = 0.9100 s
mean total time in M = 0.1000 s
sum 1/a + 1/c that ignores returns = 0.1100 s
slow decay rate r1 = 0.991072 /s
fast decay rate r2 = 1009.0089 /s
standard deviation of passage time = 1.0090 s
median passage time = 0.7004 s
probability of no passage by the mean time = 0.3679
temperature = 400 K
thermal energy kT = 0.03447 eV
reorganization energy = 2.00 eV
level offset delta = 0.0757 eV
capture barrier = 0.5386 eV
return barrier = 0.4628 eV
capture prefactor = 6.108e+08 /s
relaxation attempt rate = 1.0e+13 /s
relaxation barrier = 0.9524 eV
trap depth = 1.0 nm
oxide field = 5.0 MV/cm
field error = 0.10 MV/cm
level shift from field error, oxide drop only = 0.0100 eV
mean time, delta raised by the shift = 1.3145 s
mean time, delta lowered by the shift = 0.7820 s
mean time at 401 K = 0.9384 s
phonon quantum = 0.050 eV
capture tunnelling factor, 1 quantum uphill = 1.913
capture tunnelling factor, 2 quanta uphill = 1.908
mean of the two factors = 1.911
mean time with a and b times that mean = 1.0052 s
relaxation tunnelling factor = 1.0934
mean time with c times that factor = 0.9246 s
illustrative direct rate N to S = 0.010 /s
mean time with direct path = 1.0009 s
illustrative escape rate S to M = 0.010 /s
final occupation of S with escape = 0.9901
every check passed
```
